# Magnon spin current from an insulating film in a uniform temperature gradient: a numerical check

```python
"""
Magnon spin current emitted by an insulating film in a uniform temperature
gradient. Face x=0 blocks spin; face x=d is a perfect spin sink.
Result under test: J(d) = J_T * (1 - sech(d/lam)).
J     : e times magnon number flux, positive toward the sink
J_T   : thermally driven current, sigma * s * |dT/dx|
V     : magnon chemical potential divided by e
sigma : magnon conductivity; lam : magnon spin diffusion length
s     : magnon thermopower; delta = d/lam
The numerical solver uses J = -dV/dx + drive and dJ/dx = -V, with x in
units of lam, J in units of J_T, and V in units of lam*J_T/sigma.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import zeta

PERFECT = 1e12  # sink conductance in units of sigma/lam


def solve_film(delta, drive=None, sink=PERFECT, back=0.0, offset=0.0,
               cells=800):
    """Finite volumes: return cell centres, V, and current into the sink."""
    h = delta / cells
    faces = np.linspace(0.0, delta, cells + 1)
    thermal = np.ones(cells + 1) if drive is None else drive(faces)
    thermal = np.array(thermal, dtype=float)
    half = 2.0 / h
    p_back = back * half / (back + half)
    p_sink = sink * half / (sink + half)
    thermal[0] *= back / (back + half)
    thermal[-1] = thermal[-1] * sink / (sink + half) + p_sink * offset
    bands = np.zeros((3, cells))
    bands[0, 1:] = -1.0 / h
    bands[2, :-1] = -1.0 / h
    bands[1, :] = 2.0 / h + h
    bands[1, 0] = 1.0 / h + h + p_back
    bands[1, -1] = 1.0 / h + h + p_sink
    potential = solve_banded((1, 1), bands, thermal[:-1] - thermal[1:])
    emitted = p_sink * potential[-1] + thermal[-1]
    return 0.5 * (faces[1:] + faces[:-1]), potential, emitted


def ideal(delta):
    return 1.0 - 1.0 / np.cosh(delta)


def with_interface(delta, resistance, jump):
    """Ratio J/J_T with sink resistance and thermal jump length over lam."""
    top = ideal(delta) + jump * np.tanh(delta)
    return top / (1.0 + resistance * np.tanh(delta))


def from_kernel(delta, drive):
    def integrand(x):
        return drive(x) * np.sinh(x) / np.cosh(delta)
    edges = np.linspace(0.0, delta, 21)
    return sum(quad(integrand, a, b)[0] for a, b in zip(edges, edges[1:]))


def close(a, b, tolerance=1e-4):
    return abs(a - b) <= tolerance * abs(b)


# Discretization errors scale as the square of the cell width.
largest_error = 0.0
for delta in (0.1, 0.3, 1.0, 3.0, 5.0):
    x, potential, emitted = solve_film(delta)
    expected = -np.sinh(delta - x) / np.cosh(delta)
    assert np.max(np.abs(potential - expected)) < 1e-4 * np.tanh(delta)
    assert close(emitted, ideal(delta))
    largest_error = max(largest_error, abs(emitted / ideal(delta) - 1.0))

    heated = solve_film(delta, drive=lambda y: y / delta)[2]
    assert close(heated, 1.0 - np.tanh(delta) / delta)

    def uneven(y):
        return 1.0 + 0.5 * np.sin(3.0 * y) + 0.2 * y**2
    assert close(solve_film(delta, drive=uneven)[2],
                 from_kernel(delta, uneven))

    assert close(solve_film(delta, back=PERFECT)[2], 1.0)
    for resistance, jump in ((0.05, 0.0), (2.0, 0.0), (0.5, 0.3)):
        numerical = solve_film(delta, sink=1.0 / resistance, offset=jump)[2]
        assert close(numerical, with_interface(delta, resistance, jump))
    poor_sink = 1e-6
    assert close(solve_film(delta, sink=poor_sink)[2] / poor_sink,
                 np.tanh(delta / 2.0))

# Limits: the next thin-film term is 0.1 percent at delta = 0.05.
assert close(solve_film(0.05)[2], 0.05**2 / 2.0, 2e-3)
assert close(1.0 - solve_film(6.0)[2], 2.0 * np.exp(-6.0), 1e-2)
half_delta = brentq(lambda z: solve_film(z)[2] - 0.5, 0.5, 3.0)
ninety_delta = brentq(lambda z: solve_film(z)[2] - 0.9, 1.0, 5.0)
assert close(half_delta, np.arccosh(2.0))
assert close(ninety_delta, np.arccosh(10.0))


def bose_average(gap):
    """Mean energy/kT weighted by kinetic energy^(3/2) times -dn/dE."""
    def weight(u):
        return 2.0 * u**4 / (4.0 * np.sinh((u * u + gap) / 2.0)**2)

    def integrate(function):
        return (quad(function, 0.0, 0.3, limit=200)[0]
                + quad(function, 0.3, 7.0, limit=200)[0])
    return integrate(lambda u: weight(u) * (u * u + gap)) / integrate(weight)


thermo_factor = 2.5 * zeta(2.5) / zeta(1.5)
assert close(bose_average(0.0), thermo_factor, 1e-7)

# Units here: kT = hbar = stiffness = 1, hence mass = 1/2, velocity = 2k.
transport_integral = quad(
    lambda k: k**2 / (2 * np.pi**2) * (4 * k**2 / 3)
    / (4 * np.sinh(k**2 / 2)**2), 0.0, 7.0)[0]
density_scaled = zeta(1.5) / (4 * np.pi)**1.5
assert close(transport_integral, 2.0 * density_scaled, 1e-7)

# Rough inputs for a garnet film with a heavy-metal contact, in SI units.
temperature = 300.0
lam = 1000e-9
thickness = 1000e-9
sigma = 5e5
gradient = 1e4
interface_g = 1e13
metal_sigma = 2e6
metal_lam = 1.5e-9
metal_thickness = 5e-9
heat_conductivity = 7.0
interface_heat_g = 2e8
thermalization = 10e-9
field = 0.1
stiffness = 5e-3 * const.e * 1e-18
lattice = 1.2e-9

thermal_energy = const.k * temperature
s = thermo_factor * const.k / const.e
drive_current = sigma * s * gradient
delta = thickness / lam
emitted_current = drive_current * ideal(delta)
blocking_potential = -lam * drive_current / sigma * np.tanh(delta)

# Metal spin conductance for e times the flux of hbar and mu_up - mu_down.
metal_g = metal_sigma / (4 * metal_lam) * np.tanh(metal_thickness / metal_lam)
total_g = 1.0 / (1.0 / interface_g + 1.0 / metal_g)
resistance = sigma / (lam * total_g)
jump_length = heat_conductivity / interface_heat_g
jump = jump_length / lam
sink_change = with_interface(delta, resistance, 0.0) / ideal(delta) - 1.0
jump_change = with_interface(delta, 0.0, jump) / ideal(delta) - 1.0
assert close(jump_change, jump / np.tanh(delta / 2.0), 1e-9)
crossover = brentq(
    lambda z: solve_film(z, offset=jump)[2] / solve_film(z)[2] - 2.0,
    0.02, 1.0) * lam
assert close(crossover, 2.0 * lam * np.arctanh(jump), 1e-3)


def reduced_drive(y):
    length = thermalization / lam
    return 1.0 - np.exp(-y / length) - np.exp(-(delta - y) / length)


thermal_ratio = from_kernel(delta, reduced_drive)
# The 10 nm layer has only 8 cells, which sets this looser tolerance.
# This is the bulk drive alone. Magnons hotter than the lattice at the sink
# add an interface term that cancels the loss to leading order.
assert close(solve_film(delta, drive=reduced_drive)[2], thermal_ratio, 1e-3)
thermal_change = thermal_ratio / ideal(delta) - 1.0

density = density_scaled * (thermal_energy / stiffness)**1.5
mass = const.hbar**2 / (2.0 * stiffness)
scattering_time = sigma * mass / (const.e**2 * density)
free_path = scattering_time * np.sqrt(2.0 * thermal_energy / mass)
magnetic_moment = const.physical_constants["Bohr magneton"][0]
gap_energy = 2.0 * magnetic_moment * field
gap_change = bose_average(gap_energy / thermal_energy) / thermo_factor - 1.0
zone_ratio = np.sqrt(thermal_energy / stiffness) * lattice / np.pi

print(f"Largest relative error, emitted current: {largest_error:.1e}")
print(f"Half-saturation thickness / lambda: {half_delta:.4f}")
print(f"90 percent thickness / lambda: {ninety_delta:.4f}")
print("ROUGH INPUTS")
print(f"Temperature: {temperature:.0f} K")
print(f"Diffusion length: {lam*1e9:.0f} nm")
print(f"Main film thickness: {thickness*1e9:.0f} nm")
print(f"Magnon conductivity: {sigma/100:.0f} S/cm")
print(f"Temperature gradient: {gradient/100:.0f} K/cm")
print(f"Interface spin conductance: {interface_g/1e4:.2e} S/cm2")
print(f"Metal conductivity: {metal_sigma/100:.0f} S/cm")
print(f"Metal spin diffusion length: {metal_lam*1e9:.1f} nm")
print(f"Metal thickness: {metal_thickness*1e9:.1f} nm")
print(f"Film heat conductivity: {heat_conductivity/100:.3f} W/(cm K)")
print(f"Interface heat conductance: {interface_heat_g/1e4:.2e} W/(cm2 K)")
print(f"Magnon-phonon length: {thermalization*1e9:.1f} nm")
print(f"Magnetic field: {field:.2f} T")
print(f"Exchange stiffness: {stiffness/const.e*1e21:.2f} meV nm2")
print(f"Lattice length: {lattice*1e9:.2f} nm")
print("MAIN FILM")
print(f"Thermopower factor s*e/kB, parabolic band: {thermo_factor:.4f}")
print(f"Magnon thermopower, parabolic band: {s*1e6:.2f} uV/K")
print(f"Thermal drive J_T: {drive_current/1e4:.2f} A/cm2")
print(f"Emitted fraction: {ideal(delta):.4f}")
print(f"Emitted current: {emitted_current/1e4:.2f} A/cm2")
angular_flux = emitted_current * const.hbar / const.e
print(f"Angular momentum flux: {angular_flux:.3e} J/m2")
print(f"Potential at blocking face: {blocking_potential*1e6:.3f} ueV")
print(f"Temperature drop across film: {gradient*thickness*1e3:.2f} mK")
heated_ratio = solve_film(delta, drive=lambda y: y / delta)[2]
print(f"Fraction for uniform volume heating: {heated_ratio:.4f}")
print("THICKNESS TABLE: d nm | ideal fraction | ideal A/cm2 |"
      " with interface A/cm2")
for nm in (100, 300, 1000, 3000, 10000):
    z = nm * 1e-9 / lam
    corrected = with_interface(z, resistance, jump) * drive_current / 1e4
    print(f"{nm:5d} | {ideal(z):.5f} | {ideal(z)*drive_current/1e4:.3f}"
          f" | {corrected:.3f}")
print("NEGLECTED EFFECTS, MAIN FILM")
print(f"Metal spin conductance: {metal_g/1e4:.2e} S/cm2")
print(f"Sink resistance ratio r: {resistance:.4f}")
print(f"Change from finite sink: {100*sink_change:.2f} percent")
print(f"Thermal jump length: {jump_length*1e9:.1f} nm")
print(f"Interface temperature jump: {jump_length*gradient*1e3:.3f} mK")
print(f"Change from thermal jump: {100*jump_change:.2f} percent")
print(f"Thickness where jump equals bulk drive: {crossover*1e9:.1f} nm")
print(f"Thermalization change, bulk only: {100*thermal_change:.2f} percent")
print(f"Magnon mean free path: {free_path*1e9:.2f} nm")
print(f"Magnon gap: {gap_energy/const.e*1e6:.2f} ueV")
print(f"Thermopower change from gap: {100*gap_change:.2f} percent")
potential_ratio = abs(blocking_potential) * const.e / gap_energy
print(f"Blocking-face |mu| / gap: {potential_ratio:.4f}")
print(f"Thermal wavevector / zone boundary: {zone_ratio:.3f}")
print("OK")
```

Running it gives:

```
Largest relative error, emitted current: 1.9e-07
Half-saturation thickness / lambda: 1.3170
90 percent thickness / lambda: 2.9932
ROUGH INPUTS
Temperature: 300 K
Diffusion length: 1000 nm
Main film thickness: 1000 nm
Magnon conductivity: 5000 S/cm
Temperature gradient: 100 K/cm
Interface spin conductance: 1.00e+09 S/cm2
Metal conductivity: 20000 S/cm
Metal spin diffusion length: 1.5 nm
Metal thickness: 5.0 nm
Film heat conductivity: 0.070 W/(cm K)
Interface heat conductance: 2.00e+04 W/(cm2 K)
Magnon-phonon length: 10.0 nm
Magnetic field: 0.10 T
Exchange stiffness: 5.00 meV nm2
Lattice length: 1.20 nm
MAIN FILM
Thermopower factor s*e/kB, parabolic band: 1.2838
Magnon thermopower, parabolic band: 110.63 uV/K
Thermal drive J_T: 55.31 A/cm2
Emitted fraction: 0.3519
Emitted current: 19.47 A/cm2
Angular momentum flux: 1.281e-10 J/m2
Potential at blocking face: -0.843 ueV
Temperature drop across film: 10.00 mK
Fraction for uniform volume heating: 0.2384
THICKNESS TABLE: d nm | ideal fraction | ideal A/cm2 | with interface A/cm2
  100 | 0.00498 | 0.275 | 0.466
  300 | 0.04337 | 2.399 | 2.919
 1000 | 0.35195 | 19.467 | 20.151
 3000 | 0.90067 | 49.820 | 49.223
10000 | 0.99991 | 55.309 | 54.441
NEGLECTED EFFECTS, MAIN FILM
Metal spin conductance: 3.32e+10 S/cm2
Sink resistance ratio r: 0.0515
Change from finite sink: -3.77 percent
Thermal jump length: 35.0 nm
Interface temperature jump: 0.350 mK
Change from thermal jump: 7.57 percent
Thickness where jump equals bulk drive: 70.0 nm
Thermalization change, bulk only: -2.15 percent
Magnon mean free path: 6.77 nm
Magnon gap: 11.58 ueV
Thermopower change from gap: 2.88 percent
Blocking-face |mu| / gap: 0.0728
Thermal wavevector / zone boundary: 0.869
OK
```
